# Two exponential correlation lengths for interface roughness are not interchangeable: a numerical check

```python
# Result under test: for equal rms height D and equal quoted length L, the
# covariance D^2 exp(-r/L) ("plain") has twice the zero-wavevector power in two
# dimensions of D^2 exp(-sqrt(2) r/L) ("root-two"). The factor is not constant
# in wavevector q, so the scattering-rate ratio depends on k*L.
# Symbols: a = actual decay length (L or L/sqrt(2)); k = electron wavevector;
# force = mean force on the electron normal to the interface.
# Internal units: nm, eV, s. Silicon-like layer parameters are rough values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import j0, ellipk, ellipe

ROOT2 = np.sqrt(2.0)
HBAR = const.hbar / const.e                                # eV s
HB2M0 = const.hbar**2 / const.m_e / const.e * 1e18         # hbar^2/m0, eV nm^2
COULOMB = const.e / const.epsilon_0 * 1e9                  # e^2/eps0, eV nm
height, length = 0.4, 1.5                                  # nm
n_s, n_dep = 0.05, 0.01                                    # nm^-2
m_t, m_l, valleys = 0.19, 0.916, 2
eps_s, eps_i = 11.7, 3.9
temperature = 300.0
kT = const.k * temperature / const.e


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def spectrum(q, a):
    """Two-dimensional power divided by the squared rms height, nm^2."""
    return 2 * np.pi * a**2 / (1 + (q * a)**2)**1.5


def spectrum_from_definition(q, a):
    value = quad(lambda r: r * np.exp(-r / a) * j0(q * r), 0, 45 * a,
                 epsabs=1e-12, epsrel=1e-10, limit=2000)[0]
    return 2 * np.pi * value


# ---- spectra from their definition
for a in (1.0, 1 / ROOT2):
    for q in (0.0, 0.5, 1.7, 5.0):
        assert close(spectrum_from_definition(q, a), spectrum(q, a), 1e-6)
    total = quad(lambda q: q * spectrum(q, a) / (2 * np.pi), 0, np.inf)[0]
    assert close(total, 1.0, 1e-6)
    for q in (0.0, 1.3):
        line = 2 * quad(lambda x: np.exp(-x / a) * np.cos(q * x), 0, 45 * a)[0]
        assert close(line, 2 * a / (1 + (q * a)**2), 1e-6)
plain_zero = spectrum_from_definition(0.0, length)
root_zero = spectrum_from_definition(0.0, length / ROOT2)
ratio_zero = plain_zero / root_zero
assert close(ratio_zero, 2.0, 1e-7)
line_ratio = (quad(lambda x: np.exp(-x), 0, 45)[0]
              / quad(lambda x: np.exp(-ROOT2 * x), 0, 45)[0])
assert close(line_ratio, ROOT2, 1e-7)
gauss_zero = 2 * np.pi * quad(lambda r: r * np.exp(-(r / length)**2), 0, 15)[0]
assert close(gauss_zero, root_zero, 1e-6)

c = 2**(-2 / 3)
q_equal = np.sqrt((1 - c) / (c - 0.5))                     # in units of 1/L
assert close(spectrum_from_definition(q_equal, 1.0),
             spectrum_from_definition(q_equal, 1 / ROOT2), 1e-6)
ratio_large_q = (spectrum_from_definition(40.0, 1.0)
                 / spectrum_from_definition(40.0, 1 / ROOT2))
assert close(ratio_large_q, 1 / ROOT2, 3e-3)

# ---- variance of the mean height of a square patch, by counting point pairs
side, points = 20 * length, 400
shift = np.arange(-points + 1, points)
share = (1 - abs(shift) / points) / points
distance = np.hypot(shift[:, None], shift[None, :]) * side / points
patch_rms = []
for a in (length, length / ROOT2):
    variance = np.sum(share[:, None] * share[None, :] * np.exp(-distance / a))
    edge = 1 - 8 * a / (np.pi * side) + 6 * a**2 / (np.pi * side**2)
    assert close(variance, spectrum(0.0, a) / side**2 * edge, 1e-3)
    patch_rms.append(height * np.sqrt(variance))


# ---- one-subband Hartree layer against a hard wall
def levels(potential, step, mass, first=1, count=1):
    """first = index of the first free grid point; the wall is one step before."""
    t = HB2M0 / (2 * mass * step**2)
    v = potential[first:-1]
    return eigh_tridiagonal(v + 2 * t, -t * np.ones(len(v) - 1),
                            select='i', select_range=(0, count - 1))


def hartree(step, depth):
    z = np.arange(int(round(depth / step)) + 1) * step
    density = z**2 * np.exp(-2 * z)
    density /= np.sum(density) * step
    potential = None
    for _ in range(300):
        beyond = 1 - cumulative_trapezoid(density, z, initial=0)
        field = COULOMB / eps_s * (n_dep + n_s * beyond)
        new = cumulative_trapezoid(field, z, initial=0)
        if potential is None:
            potential = new
        else:
            if np.max(abs(new - potential)) < 1e-9:
                return z, potential, density
            potential = potential + 0.4 * (new - potential)
        psi = levels(potential, step, m_l)[1][:, 0]
        density = np.zeros_like(z)
        density[1:-1] = psi**2 / step
    raise AssertionError("Hartree iteration did not converge")


step = 0.05
z, potential, density = hartree(step, 30.0)
force = COULOMB / eps_s * (n_dep + n_s / 2)                # eV/nm
e_ground = levels(potential, step, m_l)[0][0]
wall_force = (levels(potential, step, m_l, first=2)[0][0]
              - levels(potential, step, m_l, first=0)[0][0]) / (2 * step)
assert close(wall_force, force, 5e-3)
moved = levels(potential, step, m_l, first=1 + int(round(height / step)))[0][0]
nonlinear = (moved - e_ground) / (force * height) - 1
unprimed = levels(potential, step, m_l, count=8)[0]
primed = levels(potential, step, m_t, count=8)[0]
gap = unprimed[1] - unprimed[0]
gap_primed = primed[0] - unprimed[0]
fine_step = 0.025
_, fine_potential, _ = hartree(fine_step, 40.0)
fine = levels(fine_potential, fine_step, m_l, count=2)[0]
fine_primed = levels(fine_potential, fine_step, m_t)[0][0]
gap_shift = (fine[1] - fine[0]) - gap
gap_primed_shift = (fine_primed - fine[0]) - gap_primed
assert max(abs(gap_shift), abs(gap_primed_shift)) < 5e-4

k_f = np.sqrt(2 * np.pi * n_s / valleys)
e_f = HB2M0 * k_f**2 / (2 * m_t)
assert e_f < min(gap, gap_primed)                          # one subband at T = 0


# ---- Born momentum-relaxation rate
def rate(k, a):
    u = (2 * k * a)**2
    m = u / (1 + u)
    angular = 8 * (ellipk(m) - ellipe(m)) / (u * np.sqrt(1 + u))
    return m_t / HB2M0 * (force * height * a)**2 * angular / HBAR


def rate_by_angle(k, a, dielectric=None):
    count = 4000
    theta = (np.arange(count) + 0.5) * np.pi / count
    q = 2 * k * np.sin(theta / 2)
    power = height**2 * spectrum(q, a)
    if dielectric is not None:
        power = power / dielectric(q)**2
    integral = 2 * np.sum(power * (1 - np.cos(theta))) * np.pi / count
    return m_t / HB2M0 * force**2 * integral / (2 * np.pi * HBAR)


def rate_by_states(k, a):
    """Sum over a grid of final states with a narrow Gaussian energy delta."""
    dk, width = 0.002, 1e-3
    axis = (np.arange(-300, 300) + 0.5) * dk
    kx, ky = np.meshgrid(axis, axis)
    energy = HB2M0 * (kx**2 + ky**2) / (2 * m_t)
    miss = (energy - HB2M0 * k**2 / (2 * m_t)) / width
    delta = np.exp(-miss**2 / 2) / (width * np.sqrt(2 * np.pi))
    power = height**2 * spectrum(np.hypot(kx - k, ky), a)
    loss = 1 - kx / np.hypot(kx, ky)
    total = np.sum(power * loss * delta) * dk**2 / (2 * np.pi)**2
    return 2 * np.pi / HBAR * force**2 * total


def mobility(relaxation_time):
    return const.e * relaxation_time / (m_t * const.m_e) * 1e4


def rate_ratio(k_length):
    return rate(k_length, 1.0) / rate(k_length, 1 / ROOT2)


for a in (length, length / ROOT2):
    assert close(rate(k_f, a), rate_by_angle(k_f, a), 1e-5)
    assert close(rate(k_f, a), rate_by_states(k_f, a), 5e-3)
assert close(rate_by_angle(0.01, 1.0) / rate_by_angle(0.01, 1 / ROOT2), 2, 1e-3)
k_equal = brentq(lambda x: rate_ratio(x) - 1, 0.1, 20)
assert close(rate_by_angle(k_equal, 1.0), rate_by_angle(k_equal, 1 / ROOT2), 1e-5)
scan = np.array([0.5, 1.5, 3.0, 6.0, 12.0])
scan_ratio = np.array([rate_by_angle(k_f, s) / rate_by_angle(k_f, s / ROOT2)
                       for s in scan])
assert np.all(np.diff(scan_ratio) < 0)
rate_plain, rate_root = rate(k_f, length), rate(k_f, length / ROOT2)
ratio_rate = rate_plain / rate_root
assert 1 < ratio_rate < 2

# ---- static screening with the layer profile and its image in the oxide
image = (eps_s - eps_i) / (eps_s + eps_i)


def interaction(q, z1, z2):
    """Potential of a unit sheet wave, in units of e^2/eps0, nm."""
    return (np.exp(-q * abs(z1 - z2))
            + image * np.exp(-q * (z1 + z2))) / (2 * eps_s * q)


grid_step, half = 0.02, 1000
node = np.arange(-half, half + 1) * grid_step
bond = np.where(node[:-1] + grid_step / 2 < 0, eps_i, eps_s)
site = np.where(node < -1e-9, eps_i, eps_s)
site[half] = (eps_i + eps_s) / 2
q_test, source = 0.5, half + 100
left = np.append(bond[0], bond)
right = np.append(bond, bond[-1])
banded = np.zeros((3, len(node)))
banded[0, 1:] = -bond / grid_step**2
banded[1] = (left + right) / grid_step**2 + site * q_test**2
banded[2, :-1] = -bond / grid_step**2
charge = np.zeros(len(node))
charge[source] = 1 / grid_step
poisson = solve_banded((1, 1), banded, charge)
assert close(poisson[half + 50],
             interaction(q_test, node[half + 50], node[source]), 2e-3)

keep = z <= 15.0
zz, weight = z[keep][::2], density[keep][::2]
weight = weight / weight.sum()
states = valleys * m_t / (np.pi * HB2M0)                   # per eV per nm^2
q_table = np.linspace(1e-4, 2 * k_f, 81)
# q times (dielectric function - 1), smooth in q
strength = np.array([q * states * COULOMB
                     * (weight @ interaction(q, zz[:, None], zz[None, :]) @ weight)
                     for q in q_table])
assert close(strength[0], states * COULOMB / (eps_s + eps_i), 2e-3)


def dielectric(q):
    return 1 + np.interp(q, q_table, strength) / q


screened_plain = rate_by_angle(k_f, length, dielectric)
screened_root = rate_by_angle(k_f, length / ROOT2, dielectric)
ratio_screened = screened_plain / screened_root
assert ratio_screened < ratio_rate                         # small q is suppressed


# ---- temperature: thermal average and higher subbands
def warm_mobility(a, count):
    chemical = kT * np.log(np.expm1(e_f / kT))
    top = e_f + 30 * kT
    energy = (np.arange(count) + 0.5) * top / count
    weight_e = energy / np.cosh((energy - chemical) / (2 * kT))**2
    tau = 1 / rate(np.sqrt(2 * m_t * energy / HB2M0), a)
    return mobility(np.sum(weight_e * tau) / np.sum(weight_e))


warm_plain = warm_mobility(length, 4000)
warm_root = warm_mobility(length / ROOT2, 4000)
assert close(warm_plain, warm_mobility(length, 2000), 1e-4)


def filling(chemical, energies, degeneracy, mass):
    return (degeneracy * mass * kT / (np.pi * HB2M0)
            * np.logaddexp(0, (chemical - energies) / kT))


def all_filled(chemical):
    return (filling(chemical, unprimed, 2, m_t).sum()
            + filling(chemical, primed, 4, np.sqrt(m_t * m_l)).sum())


mu_warm = brentq(lambda x: all_filled(x) - n_s, e_ground - 1, e_ground + 1)
higher_share = 1 - filling(mu_warm, unprimed[0], 2, m_t) / n_s
born = 2 * e_f / (HBAR * rate_plain)

# ---- report
print(f"rms height: {height:.2f} nm; quoted length: {length:.2f} nm")
print(f"electron density: {n_s*1e14:.2e} cm^-2")
print(f"depletion density: {n_dep*1e14:.2e} cm^-2")
print(f"masses m_t, m_l: {m_t:.3f}, {m_l:.3f} m0; ground valleys: {valleys}")
print(f"relative permittivities, layer and oxide: {eps_s:.1f}, {eps_i:.1f}")
print(f"converted plain length: {length/ROOT2:.4f} nm")
print(f"S(0) plain: {height**2*plain_zero:.4f} nm^4")
print(f"S(0) root-two: {height**2*root_zero:.4f} nm^4")
print(f"S(0) Gaussian, same length: {height**2*gauss_zero:.4f} nm^4")
print(f"S(0) ratio, plane: {ratio_zero:.6f}; line profile: {line_ratio:.6f}")
print(f"q*L where spectra are equal: {q_equal:.4f}")
print(f"spectral ratio at q*L = 40: {ratio_large_q:.4f}")
print(f"patch side: {side:.1f} nm")
print(f"rms of patch mean, plain: {patch_rms[0]:.5f} nm")
print(f"rms of patch mean, root-two: {patch_rms[1]:.5f} nm")
print(f"patch variance ratio: {(patch_rms[0]/patch_rms[1])**2:.4f}")
print(f"Fermi wavevector: {k_f:.4f} nm^-1; k_F*L: {k_f*length:.4f}")
print(f"Fermi energy above subband edge: {e_f*1e3:.2f} meV")
back = spectrum(2*k_f, length) / spectrum(2*k_f, length/ROOT2)
print(f"spectral ratio at q = 2 k_F: {back:.4f}")
print(f"mean field: {force*10:.4f} MV/cm")
print(f"field from displaced wall: {wall_force*10:.4f} MV/cm")
print(f"rate plain: {rate_plain:.4e} s^-1; root-two: {rate_root:.4e} s^-1")
print(f"rate ratio plain/root-two: {ratio_rate:.4f}")
print(f"rate ratio after dividing plain height by sqrt(2): {ratio_rate/2:.4f}")
print(f"mobility plain: {mobility(1/rate_plain):.1f} cm2/Vs")
print(f"mobility root-two: {mobility(1/rate_root):.1f} cm2/Vs")
print(f"mobility error of wrong reading: {100*(1/ratio_rate-1):.2f} %")
print(f"k*L where rates are equal: {k_equal:.4f}")
print(f"quoted length for equal rates here: {k_equal/k_f:.3f} nm")
for s, r in zip(scan, scan_ratio):
    print(f"rate ratio for quoted length {s:.1f} nm: {r:.4f}")
print(f"dielectric function at 2 k_F: {dielectric(2*k_f):.3f}")
print(f"screened mobility plain: {mobility(1/screened_plain):.0f} cm2/Vs")
print(f"screened mobility root-two: {mobility(1/screened_root):.0f} cm2/Vs")
print(f"screened rate ratio: {ratio_screened:.4f}")
print(f"temperature of thermal average: {temperature:.0f} K")
print(f"thermal mobility plain, unscreened: {warm_plain:.1f} cm2/Vs")
print(f"thermal mobility root-two, unscreened: {warm_root:.1f} cm2/Vs")
print(f"thermal mobility ratio root-two/plain: {warm_root/warm_plain:.4f}")
print(f"second-subband gap: {gap*1e3:.2f} meV")
print(f"fourfold-valley subband gap: {gap_primed*1e3:.2f} meV")
print(f"grid shift of second-subband gap: {gap_shift*1e3:.4f} meV")
print(f"grid shift of fourfold-valley gap: {gap_primed_shift*1e3:.4f} meV")
print(f"electrons in higher subbands at 300 K: {100*higher_share:.1f} %")
print(f"nonlinearity, wall moved in by rms height: {100*nonlinear:.2f} %")
print(f"k_F times mean free path, plain: {born:.2f}")
print("no test failed")
```

Running it gives:

```
rms height: 0.40 nm; quoted length: 1.50 nm
electron density: 5.00e+12 cm^-2
depletion density: 1.00e+12 cm^-2
masses m_t, m_l: 0.190, 0.916 m0; ground valleys: 2
relative permittivities, layer and oxide: 11.7, 3.9
converted plain length: 1.0607 nm
S(0) plain: 2.2619 nm^4
S(0) root-two: 1.1310 nm^4
S(0) Gaussian, same length: 1.1310 nm^4
S(0) ratio, plane: 2.000000; line profile: 1.414214
q*L where spectra are equal: 1.6874
spectral ratio at q*L = 40: 0.7078
patch side: 30.0 nm
rms of patch mean, plain: 0.04696 nm
rms of patch mean, root-two: 0.03386 nm
patch variance ratio: 1.9235
Fermi wavevector: 0.3963 nm^-1; k_F*L: 0.5945
Fermi energy above subband edge: 31.50 meV
spectral ratio at q = 2 k_F: 1.1893
mean field: 0.5413 MV/cm
field from displaced wall: 0.5413 MV/cm
rate plain: 9.1444e+12 s^-1; root-two: 6.8326e+12 s^-1
rate ratio plain/root-two: 1.3383
rate ratio after dividing plain height by sqrt(2): 0.6692
mobility plain: 1012.3 cm2/Vs
mobility root-two: 1354.8 cm2/Vs
mobility error of wrong reading: -25.28 %
k*L where rates are equal: 1.3022
quoted length for equal rates here: 3.286 nm
rate ratio for quoted length 0.5 nm: 1.8473
rate ratio for quoted length 1.5 nm: 1.3383
rate ratio for quoted length 3.0 nm: 1.0274
rate ratio for quoted length 6.0 nm: 0.8804
rate ratio for quoted length 12.0 nm: 0.8196
dielectric function at 2 k_F: 1.987
screened mobility plain: 5793 cm2/Vs
screened mobility root-two: 7390 cm2/Vs
screened rate ratio: 1.2757
temperature of thermal average: 300 K
thermal mobility plain, unscreened: 1951.1 cm2/Vs
thermal mobility root-two, unscreened: 2200.3 cm2/Vs
thermal mobility ratio root-two/plain: 1.1277
second-subband gap: 52.85 meV
fourfold-valley subband gap: 52.78 meV
grid shift of second-subband gap: 0.0032 meV
grid shift of fourfold-valley gap: -0.0044 meV
electrons in higher subbands at 300 K: 51.3 %
nonlinearity, wall moved in by rms height: -15.61 %
k_F times mean free path, plain: 10.47
no test failed
```
